## Question

I am modelling fundamental solitons in a tellurite fibre near 2000 nm. With the Raman term included, the nonlinear Schrödinger equation is said to push the carrier frequency of the soliton down at the rate

$$\frac{d\Omega}{dz}=-\frac{8T_R|\beta_2|}{15T_0^4}=-\frac{8T_R\gamma P_0}{15T_0^2}.$$

How does this follow from the propagation equation? Where does 8/15 come from, why does one form contain $T_0^{-4}$ and the other $T_0^{-2}$, does the soliton amplitude change, and how does the arrival time move with distance?

## Answer

The plan is to look for a pulse that keeps its shape while its frequency changes at a constant rate. The Raman term then acts as a small force on the soliton, and a localised pulse exists at first order for one value of the acceleration. That value contains the factor 8/15.

### 1. Conventions and premises

The field is the real part of $A(z,T)\,e^{i(\beta_0z-\omega_0t)}$ times a fixed transverse mode. Here $T=t-\beta_1z$ is time in the frame moving at the group velocity of the carrier $\omega_0$, and $|A|^2$ is the power. An envelope $A\propto e^{-i\Omega T}$ therefore has angular frequency $\omega_0+\Omega$, so negative $\Omega$ is a red shift.

The premises are:

- There is one mode and one polarisation, without loss.
- The dispersion parameter $\beta_2<0$ is constant, and higher-order dispersion is absent.
- The nonlinear coefficient $\gamma>0$ is constant, and self-steepening is absent.
- The nonlinear response has a memory $R(t')$, with $R=0$ for $t'<0$ and $\int_0^\infty R\,dt'=1$. Its instantaneous part is included in $R$.
- The power varies slowly enough over this memory for its Taylor series to be cut after the first derivative.

A linear wave at offset $\Omega$ gains the phase $\beta_2\Omega^2z/2$. Since $\partial_T^2$ acts on it as $-\Omega^2$, dispersion contributes $-\tfrac{i}{2}\beta_2\partial_T^2A$ to $\partial_zA$.

The nonlinear contribution is $i\gamma A\int_0^\infty R(t')|A(T-t')|^2dt'$. The last premise gives

$$\int_0^\infty R(t')\,|A(T-t')|^2dt'\simeq |A|^2-T_R\frac{\partial|A|^2}{\partial T},\qquad T_R=\int_0^\infty t'R(t')\,dt'.$$

I take $T_R>0$. The propagation equation is then

$$\frac{\partial A}{\partial z}=-\frac{i\beta_2}{2}\frac{\partial^2A}{\partial T^2}+i\gamma\left(|A|^2-T_R\frac{\partial|A|^2}{\partial T}\right)A. \tag{1}$$

### 2. Scaled equation

Let $T_0$ be a reference duration, and define $P_0$ by

$$\gamma P_0T_0^2=|\beta_2|. \tag{2}$$

Set $\tau=T/T_0$, $\xi=|\beta_2|z/T_0^2$, $A=\sqrt{P_0}\,u$ and $\epsilon=T_R/T_0$. Multiplying (1) by $T_0^2/|\beta_2|$ and using $\beta_2=-|\beta_2|$ gives

$$\frac{\partial u}{\partial\xi}=\frac i2\frac{\partial^2u}{\partial\tau^2}+i|u|^2u-i\epsilon\,u\frac{\partial|u|^2}{\partial\tau}. \tag{3}$$

One parameter remains, $\epsilon$. The calculation below is carried to first order in it.

### 3. A pulse in an accelerating frame

Try

$$u=f(s)\,e^{i\theta},\qquad s=\tau-q(\xi),\qquad \theta=\phi(\xi)-w(\xi)\,s, \tag{4}$$

with $f$ real and decaying on both sides. The scaled frequency offset is $-\partial\theta/\partial\tau=w$. Because $f$ is real, its power spectrum is even, so the whole power spectrum of $u$ is centred on $w$.

Let a dot denote $d/d\xi$ and a prime $d/ds$. The derivatives are

$$\frac{\partial u}{\partial\xi}=\left[-\dot q f'+i\left(\dot\phi-\dot w s+w\dot q\right)f\right]e^{i\theta},$$

$$\frac{\partial^2u}{\partial\tau^2}=\left[f''-2iwf'-w^2f\right]e^{i\theta}.$$

Insert these in (3) and cancel $e^{i\theta}$. The real part is $-\dot qf'=wf'$, so

$$\dot q=-w. \tag{5}$$

This is the group-velocity relation for anomalous dispersion: a red-shifted pulse, $w<0$, moves to later times. The imaginary part is

$$\left(\dot\phi-\dot ws+w\dot q\right)f=\tfrac12f''-\tfrac12w^2f+f^3-2\epsilon f^2f'.$$

Use (5) to write $w\dot q=-w^2$, and define $\kappa=\dot\phi-w^2/2$ and $a=-\dot w$. Then

$$\tfrac12f''+f^3-\kappa f=2\epsilon f^2f'+a\,s f. \tag{6}$$

The profile $f$ depends on $s$ alone, so $\kappa$ and $a$ must be constants. A constant $a$ means a frequency that changes linearly with distance. The constant $\kappa$ sets the width of the pulse, and choosing $\kappa=\tfrac12$ fixes the meaning of $T_0$.

### 4. Zeroth order: the soliton

Expand $f=f_0+\epsilon f_1+\dots$ and $a=\epsilon a_1+\dots$. The acceleration starts at order $\epsilon$ because it is to balance the Raman term. At order zero,

$$\tfrac12f_0''+f_0^3-\tfrac12f_0=0. \tag{7}$$

Multiply by $2f_0'$ and integrate. Decay at infinity sets the constant to zero, so $f_0'^2=f_0^2-f_0^4$. The positive solution with its peak at $s=0$ is

$$f_0=\operatorname{sech}s.$$

In physical units this is the fundamental soliton with power $P_0\operatorname{sech}^2(T/T_0)$, and (2) is the relation between its peak power and its duration.

### 5. First order: the condition that fixes the acceleration

The terms of order $\epsilon$ in (6) are

$$Lf_1=2f_0^2f_0'+a_1sf_0,\qquad L=\tfrac12\frac{d^2}{ds^2}+3f_0^2-\tfrac12. \tag{8}$$

Differentiating (7) with respect to $s$ gives $Lf_0'=0$. This zero mode expresses the freedom to shift the soliton in time.

Multiply (8) by $f_0'$ and integrate over all $s$. For a decaying $f_1$, two integrations by parts move $L$ onto $f_0'$:

$$\int f_0'\,Lf_1\,ds=\int f_1\,Lf_0'\,ds=0.$$

The right-hand side of (8) must therefore satisfy

$$2\int f_0^2f_0'^2\,ds+a_1\int sf_0f_0'\,ds=0. \tag{9}$$

For the first integral, use $f_0'=-\operatorname{sech}s\tanh s$ and substitute $y=\tanh s$, so that $dy=\operatorname{sech}^2s\,ds$:

$$\int_{-\infty}^{\infty}\operatorname{sech}^4s\tanh^2s\,ds=\int_{-1}^{1}(1-y^2)\,y^2\,dy=\frac23-\frac25=\frac4{15}.$$

For the second, write $f_0f_0'=\tfrac12(f_0^2)'$ and integrate by parts:

$$\int sf_0f_0'\,ds=-\frac12\int\operatorname{sech}^2s\,ds=-1.$$

Equation (9) becomes $8/15-a_1=0$. Hence

$$a_1=\frac8{15},\qquad \frac{dw}{d\xi}=-\frac{8\epsilon}{15}. \tag{10}$$

### 6. The first-order profile exists

Condition (9) was derived by assuming that a decaying $f_1$ exists. Solving (8) removes this assumption.

Put $f_1=f_0'h$. Since $Lf_0'=0$, multiplying (8) by $f_0'$ turns it into

$$\tfrac12\left(f_0'^2h'\right)'=2f_0^2f_0'^2+\tfrac8{15}sf_0f_0'.$$

Integrate from $-\infty$ to $s$. With $y=\tanh s$, the two terms on the right give

$$\frac{2y^3}{3}-\frac{2y^5}{5}+\frac4{15}\qquad\text{and}\qquad\frac4{15}\left(s\operatorname{sech}^2s-y-1\right).$$

Their constants cancel. The remaining polynomial in $y$ factorises, because $5y^3-3y^5-2y=y(1-y^2)(3y^2-2)$, and therefore

$$\tfrac12f_0'^2h'=\frac2{15}\operatorname{sech}^2s\left(2s+3y^3-2y\right).$$

Divide by $\tfrac12f_0'^2=\tfrac12\operatorname{sech}^2s\,\tanh^2s$:

$$h'=\frac4{15}\left(3\tanh s-2\coth s+2s\coth^2s\right).$$

The identity $\coth^2s=1+\operatorname{csch}^2s$ and one integration by parts give

$$\int 2s\coth^2s\,ds=s^2-2s\coth s+2\ln|\sinh s|.$$

The last logarithm cancels the one from $-2\coth s$. So

$$h=\frac4{15}\left(s^2+3\ln\cosh s-2s\coth s\right),$$

$$f_1=\frac4{15}\operatorname{sech}s\left[2s-\tanh s\left(s^2+3\ln\cosh s\right)\right]. \tag{11}$$

I have set the integration constant in $h$ to zero. A non-zero constant would add a multiple of $f_0'$, which to this order is a fixed displacement in time and leaves the acceleration unchanged.

The function (11) is smooth and decays on both sides, so the accelerating soliton exists to first order in $\epsilon$. For large $|s|$ the ratio $f_1/f_0$ grows as $s^2$. The expansion is therefore ordered in the part of the pulse where $\epsilon s^2$ is small.

### 7. What happens to the amplitude

The profile $f$ does not depend on $\xi$, so neither the peak power nor the duration changes along the fibre at this order.

The profile is also close to the soliton in a specific sense. The correction $f_1$ is odd, so $\int f_0f_1\,ds=0$ and the pulse energy has no term of order $\epsilon$. The peak value has none either, because $f_1(0)=0$ and $f_0'(0)=0$. The Raman term skews the pulse and accelerates it.

### 8. Back to physical units

The angular frequency offset is $\Omega=w/T_0$, and $d\xi/dz=|\beta_2|/T_0^2$. From (10),

$$\frac{d\Omega}{dz}=\frac1{T_0}\cdot\frac{|\beta_2|}{T_0^2}\cdot\left(-\frac8{15}\frac{T_R}{T_0}\right),$$

$$\boxed{\frac{d\Omega}{dz}=-\frac{8T_R|\beta_2|}{15T_0^4}=-\frac{8T_R\gamma P_0}{15T_0^2}} \tag{12}$$

The second form follows from the first by (2). This settles the two powers of $T_0$: in a given fibre $P_0$ is itself proportional to $T_0^{-2}$, so both forms state the same dependence. Halving the duration of the fundamental soliton multiplies the rate by 16.

The pulse energy makes a third form. From $E=2P_0T_0$ and (2), $T_0=2|\beta_2|/(\gamma E)$, and then

$$\frac{d\Omega}{dz}=-\frac{T_R\gamma^4E^4}{30|\beta_2|^3}.$$

For the arrival time, start with $w=0$ and $q=0$ at $z=0$. Then $w=-8\epsilon\xi/15$, and (5) gives $q=4\epsilon\xi^2/15$. The delay $t_d=T_0q$ relative to the frame of the original carrier is

$$t_d(z)=\frac{4T_R\beta_2^2}{15T_0^4}\,z^2. \tag{13}$$

It is positive and quadratic in $z$: the frequency falls linearly, the inverse group velocity rises linearly with it, and the delay is the integral of that rise.

### 9. A second route: the momentum balance

The same rate follows without the ansatz (4). Write $P=|A|^2$ and $V=\gamma(P-T_R\,\partial_TP)$, and define the energy and the mean frequency offset by

$$E=\int P\,dT,\qquad \bar\Omega=\frac iE\int A^*\frac{\partial A}{\partial T}\,dT.$$

For $A\propto e^{-i\Omega T}$ under a broad real envelope, $\bar\Omega=\Omega$, as the convention requires. The energy is constant: $V$ is real and changes the phase alone, while the dispersive term contributes a total derivative to $\partial_zP$.

Differentiate $\bar\Omega$ and integrate by parts once:

$$E\frac{d\bar\Omega}{dz}=i\int\left(\frac{\partial A^*}{\partial z}\frac{\partial A}{\partial T}-\frac{\partial A^*}{\partial T}\frac{\partial A}{\partial z}\right)dT.$$

With (1), the dispersive part of the integrand, including the factor $i$, is $-\tfrac12\beta_2\,\partial_T|\partial_TA|^2$, which integrates to zero. The nonlinear part is $V\,\partial_TP$. Its instantaneous piece $\gamma P\,\partial_TP$ is again a total derivative, so

$$\frac{d\bar\Omega}{dz}=-\frac{\gamma T_R}{E}\int\left(\frac{\partial P}{\partial T}\right)^2dT. \tag{14}$$

This holds for every decaying pulse that obeys (1). The integrand is a square, so with $\gamma T_R>0$ the mean frequency falls whatever the pulse shape.

For $P=P_0\operatorname{sech}^2(T/T_0)$, the energy is $E=2P_0T_0$ and

$$\int\left(\frac{\partial P}{\partial T}\right)^2dT=\frac{4P_0^2}{T_0}\cdot\frac4{15}=\frac{16P_0^2}{15T_0}.$$

Equation (14) then gives $-8\gamma T_RP_0/(15T_0^2)$, in agreement with (12). A pulse launched as a pure sech thus starts with this rate. As long as its power profile stays within order $\epsilon$ of the moving soliton, the rate changes by terms of order $\epsilon^2$, since (14) already carries one factor $T_R$.

### 10. Numbers for a model tellurite fibre

Take a carrier wavelength of 2000 nm, a soliton with $T_0=$ 100 fs and a length of 10 m. The fibre is a model with these assumed parameters: $|\beta_2|=$ 50 ps² km⁻¹ with $\beta_2<0$, $\gamma=$ 20 W⁻¹ km⁻¹ and $T_R=$ 4 fs. Loss is zero, and $\beta_2$ and $\gamma$ keep their values as the frequency shifts, as in the premises.

**Soliton.** Equation (2) gives a peak power of 250 W. The expansion parameter is $\epsilon=T_R/T_0=$ 0.0400.

**Rate.** Equation (12) gives $d\Omega/dz=$ −1.07 rad ps⁻¹ m⁻¹. Divided by $2\pi$, this is −0.170 THz per metre.

**Frequency at the output.** The rate is constant, so the total shift is $\Delta\nu=$ −1.70 THz.

**Wavelength at the output.** With $\nu_0=c/\lambda_0$, the spectral centre lies at $\lambda=c/(\nu_0+\Delta\nu)=$ 2022.9 nm, a red shift of 22.9 nm.

**Delay.** Equation (13) gives $t_d=$ 2.67 ps at the output. At half the length the delay is a quarter of this, 0.667 ps, while the frequency shift there is half of its final value.